# Primitive and centroid-virial kinetic-energy estimators for hydrogen in a harmonic site: a program that tests the result

```python
"""
Result under test: for a ring of P beads representing a proton in a site,
the primitive and the centroid-virial kinetic-energy estimators have the same
mean at every P. In a harmonic site the primitive variance grows with P without
limit, while the centroid-virial variance stays bounded.

Symbols (energies in eV, lengths in nm):
  kT       thermal energy            hb      hbar^2 / mass  (eV nm^2)
  quantum  hbar*omega of an axis     kappa   force constant (eV/nm^2)
  u        quantum / kT              P       number of beads
  S1, S2   sums over ring modes of f and f^2, where
           f = (u/P)^2 / ((u/P)^2 + 4 sin^2(pi j/P))
"""
import numpy as np
from scipy import constants as const

HB = const.hbar**2 / const.m_p / const.e * 1e18
KB = const.k / const.e
TEMPERATURE = 300.0
HOT = 700.0
QUANTA = np.array([0.11, 0.16, 0.16])
LATTICE = 0.33
HOST_MASS_U = 181.0
KT = KB * TEMPERATURE
N_SAMPLES = 40000
rng = np.random.default_rng(20)


# ---------- the two estimators, one Cartesian axis, beads[config, bead] -----
def primitive(beads, kT, hb):
    P = beads.shape[1]
    links = beads - np.roll(beads, -1, axis=1)
    return P * kT / 2 - P * kT**2 / (2 * hb) * np.sum(links**2, axis=1)


def centroid_virial(beads, gradient, kT):
    centroid = beads.mean(axis=1, keepdims=True)
    return kT / 2 + 0.5 * np.mean((beads - centroid) * gradient(beads), axis=1)


# ---------- Gaussian ring in a harmonic site --------------------------------
def ring_laplacian(P):
    one = np.eye(P)
    return 2 * one - np.roll(one, 1, axis=0) - np.roll(one, -1, axis=0)


def precision_matrix(P, kappa, kT, hb):
    return P * kT / hb * ring_laplacian(P) + kappa / (P * kT) * np.eye(P)


def draw_rings(P, kappa, kT, hb, n):
    lower = np.linalg.cholesky(precision_matrix(P, kappa, kT, hb))
    return np.linalg.solve(lower.T, rng.standard_normal((P, n))).T


# ---------- derived closed forms --------------------------------------------
def mode_sums(u, P):
    half = P * np.arcsinh(u / (2 * P))
    g = 1 + u**2 / (4 * P**2)
    s1 = u / 2 / np.tanh(half) / np.sqrt(g)
    s2 = (s1 * (1 + u**2 / (2 * P**2)) / (2 * g)
          + u**2 / (8 * g * np.sinh(half)**2))
    return s1, s2


def axis_formulas(quantum, P, kT):
    s1, s2 = mode_sums(quantum / kT, P)
    return (kT * s1 / 2, kT**2 / 2 * (P - 2 * s1 + s2),
            kT**2 / 2 * (s2 - 1))


def site_formulas(P, kT):
    return np.sum([axis_formulas(q, P, kT) for q in QUANTA], axis=0)


def quantum_kinetic(quantum, kT):
    return quantum / 4 / np.tanh(quantum / (2 * kT))


def virial_variance_limit(quantum, kT):
    u = quantum / kT
    s2 = u / 4 / np.tanh(u / 2) + u**2 / (8 * np.sinh(u / 2)**2)
    return kT**2 / 2 * (s2 - 1)


# ---------- test: closed forms against dense covariance traces --------------
for quantum in (0.11, 0.16):
    kappa = quantum**2 / HB
    for P in (1, 2, 3, 4, 7, 16, 65):
        cov = np.linalg.inv(precision_matrix(P, kappa, KT, HB))
        q_pr = P * KT**2 / (2 * HB) * ring_laplacian(P)
        q_cv = kappa / (2 * P) * (np.eye(P) - np.ones((P, P)) / P)
        m_pr = P * KT / 2 - np.trace(q_pr @ cov)
        m_cv = KT / 2 + np.trace(q_cv @ cov)
        v_pr = 2 * np.trace(q_pr @ cov @ q_pr @ cov)
        v_cv = 2 * np.trace(q_cv @ cov @ q_cv @ cov)
        mean, var_pr, var_cv = axis_formulas(quantum, P, KT)
        assert abs(m_pr - mean) < 1e-9 * P * KT
        assert abs(m_cv - mean) < 1e-9 * P * KT
        assert abs(v_pr - var_pr) < 1e-8 * P * KT**2
        assert abs(v_cv - var_cv) < 1e-8 * P * KT**2
        gap = KT**2 / 2 * (P + 1 - 4 * m_cv / KT)
        assert abs((v_pr - v_cv) - gap) < 1e-8 * P * KT**2

# ---------- test: kinetic energy as mass derivative of ln Z -----------------
def log_z_ring(log_mass, P, kappa):
    hb = HB * np.exp(-log_mass)
    logdet = np.linalg.slogdet(precision_matrix(P, kappa, KT, hb))[1]
    return P / 2 * np.log(P * KT / hb) - logdet / 2


step = 1e-3
for P in (2, 5, 32):
    kappa = 0.16**2 / HB
    slope = (log_z_ring(step, P, kappa)
             - log_z_ring(-step, P, kappa)) / (2 * step)
    assert abs(KT * slope / axis_formulas(0.16, P, KT)[0] - 1) < 1e-5

# ---------- test: equal means in an asymmetric anharmonic well, P = 3 -------
k_well, cubic_len, quartic_len = 0.16**2 / HB, 0.02, 0.015


def well(x):
    return k_well * (x**2 / 2 + x**3 / (3 * cubic_len)
                     + x**4 / (4 * quartic_len**2))


def well_gradient(x):
    return k_well * (x + x**2 / cubic_len + x**3 / quartic_len**2)


line = np.linspace(-0.06, 0.06, 81)
mesh = np.stack(np.meshgrid(line, line, line, indexing="ij"), -1).reshape(-1, 3)
mesh_links = mesh - np.roll(mesh, -1, axis=1)
action = (3 * KT / (2 * HB) * np.sum(mesh_links**2, axis=1)
          + np.sum(well(mesh), axis=1) / (3 * KT))
weight = np.exp(-(action - action.min()))
weight /= weight.sum()
anh_pr = weight @ primitive(mesh, KT, HB)
anh_cv = weight @ centroid_virial(mesh, well_gradient, KT)
assert abs(anh_pr - anh_cv) < 1e-8 * anh_cv
assert abs(anh_cv / axis_formulas(0.16, 3, KT)[0] - 1) > 0.01
del mesh, mesh_links, action, weight

# ---------- test: many-bead limit against grid diagonalization --------------
for quantum in (0.11, 0.16):
    x = np.linspace(-0.09, 0.09, 141)
    dx = x[1] - x[0]
    sep = np.subtract.outer(np.arange(x.size), np.arange(x.size))
    safe = np.where(sep == 0, 1, sep)
    sign = np.where(sep % 2 == 0, 1.0, -1.0)
    kin = HB / (2 * dx**2) * np.where(sep == 0, np.pi**2 / 3,
                                      2 * sign / safe**2)
    levels, vec = np.linalg.eigh(kin + np.diag(quantum**2 / HB * x**2 / 2))
    pop = np.exp(-(levels - levels[0]) / KT)
    pop /= pop.sum()
    grid_k = pop @ np.einsum("in,ij,jn->n", vec, kin, vec)
    assert abs(grid_k / quantum_kinetic(quantum, KT) - 1) < 1e-6
    assert abs(axis_formulas(quantum, 4000, KT)[0] / grid_k - 1) < 1e-5
    # coefficient of the 1/P^2 bead error
    u = quantum / KT
    s_inf = u / 2 / np.tanh(u / 2)
    coeff = s_inf * u**2 / 8 - u**4 / (96 * np.sinh(u / 2)**2)
    assert abs(400**2 * (s_inf - mode_sums(u, 400)[0]) / coeff - 1) < 2e-3
    # limiting centroid-virial variance against the explicit frequency sum
    n = np.arange(1, 20001)
    explicit = KT**2 * np.sum((u**2 / (u**2 + (2 * np.pi * n)**2))**2)
    assert abs(explicit / virial_variance_limit(quantum, KT) - 1) < 1e-8

# ---------- test: growth of one variance, bound on the other ----------------
for u in (0.5, 4.0, 6.0, 20.0):
    sums = np.array([mode_sums(u, P) for P in range(1, 401)])
    pr = np.arange(1, 401) - 2 * sums[:, 0] + sums[:, 1]
    cv = sums[:, 1] - 1
    j = np.arange(1, 5001)
    assert np.all(np.diff(pr) > 0)
    assert cv.max() < 2 * np.sum((u**2 / (u**2 + 16 * j**2))**2)
    assert abs(pr[-1] - pr[-2] - 1) < 0.01

# ---------- sampled rings for the three-dimensional site --------------------
bead_numbers = (2, 4, 8, 16, 32, 64, 128)
rows = []
for P in bead_numbers:
    k_pr, k_cv = np.zeros(N_SAMPLES), np.zeros(N_SAMPLES)
    for quantum in QUANTA:
        kappa = quantum**2 / HB
        rings = draw_rings(P, kappa, KT, HB, N_SAMPLES)
        k_pr += primitive(rings, KT, HB)
        k_cv += centroid_virial(rings, lambda r: kappa * r, KT)
    mean, var_pr, var_cv = site_formulas(P, KT)
    for data, var in ((k_pr, var_pr), (k_cv, var_cv)):
        assert abs(data.mean() - mean) < 5 * data.std() / N_SAMPLES**0.5
        fourth = np.mean((data - data.mean())**4)
        var_error = np.sqrt((fourth - data.var()**2) / N_SAMPLES)
        assert abs(data.var() - var) < 5 * var_error
    paired = k_pr - k_cv
    assert abs(paired.mean()) < 5 * paired.std() / N_SAMPLES**0.5
    rows.append((P, mean, k_pr.mean(), k_pr.std() / N_SAMPLES**0.5,
                 k_cv.mean(), k_cv.std() / N_SAMPLES**0.5,
                 k_pr.var(), var_pr, k_cv.var(), var_cv,
                 paired.mean(), paired.std() / N_SAMPLES**0.5))
sampled_pr = np.array([r[6] for r in rows])
sampled_cv = np.array([r[8] for r in rows])
assert np.all(np.diff(sampled_pr) > 0)
assert sampled_pr[0] < sampled_cv[0] and np.all(sampled_pr[2:] > sampled_cv[2:])
sampled_slope = (sampled_pr[-1] - sampled_pr[-2]) / 64
assert abs(sampled_slope / (1.5 * KT**2) - 1) < 0.08

# ---------- neglected effects: endless sinusoidal chain of sites ------------
# The chain is artificial: in the bcc lattice the straight line through two
# neighbouring sites meets no third site one jump length further on. The shift
# and the bandwidth
# belong to this chain and only indicate a size for the real path.
# The quanta set the curvature at the minima; fitting the 0->1 gap to the path
# quantum instead nearly removes the shift.
jump = LATTICE / (2 * np.sqrt(2))
path_quantum = np.sqrt((QUANTA[0]**2 + QUANTA[1]**2) / 2)
barrier = path_quantum**2 / HB * jump**2 / (2 * np.pi**2)


def bloch_levels(k, waves, hb):
    index = np.arange(-waves, waves + 1)
    kin = hb / 2 * ((k + index) * 2 * np.pi / jump)**2
    size = index.size
    ham = (np.diag(kin + barrier / 2)
           - barrier / 4 * (np.eye(size, k=1) + np.eye(size, k=-1)))
    energy, vec = np.linalg.eigh(ham)
    return energy, kin @ vec**2


def periodic_site(waves=12, n_k=24, log_mass=0.0):
    hb = HB * np.exp(-log_mass)
    ks = (np.arange(n_k) + 0.5) / n_k - 0.5
    data = [bloch_levels(k, waves, hb) for k in ks]
    energy = np.concatenate([d[0] for d in data])
    kinetic = np.concatenate([d[1] for d in data])
    boltz = np.exp(-energy / KT)
    z = boltz.sum()
    return np.log(z), boltz @ kinetic / z, boltz[energy > barrier].sum() / z


k_path = periodic_site()[1]
k_path_fine, above = periodic_site(20, 60)[1:]
k_from_z = KT * (periodic_site(log_mass=step)[0]
                 - periodic_site(log_mass=-step)[0]) / (2 * step)
assert abs(k_from_z / k_path - 1) < 1e-5
assert abs(k_path_fine / k_path - 1) < 1e-4
k_path_harm = quantum_kinetic(path_quantum, KT)
bandwidth = bloch_levels(0.5, 20, HB)[0][0] - bloch_levels(0.0, 20, HB)[0][0]
assert bandwidth > 0
recoil = const.m_p / (2 * HOST_MASS_U * const.atomic_mass)

# ---------- report ----------------------------------------------------------
K_INF = sum(quantum_kinetic(q, KT) for q in QUANTA)
V_INF = sum(virial_variance_limit(q, KT) for q in QUANTA)
crossover = next(P for P in range(2, 100)
                 if site_formulas(P, KT)[1] > site_formulas(P, KT)[2])
one_percent = next(P for P in range(1, 1000)
                   if 1 - site_formulas(P, KT)[0] / K_INF < 0.01)
print(f"temperature {TEMPERATURE:.0f} K, kT = {1e3*KT:.3f} meV")
print("vibrational quanta (eV):", *[f"{q:.2f}" for q in QUANTA])
print("u = quantum/kT:", *[f"{q/KT:.3f}" for q in QUANTA])
print("force constants (eV/nm^2):", *[f"{q*q/HB:.1f}" for q in QUANTA])
print(f"hbar^2/m_p = {HB:.4e} eV nm^2")
print(f"independent rings per bead number: {N_SAMPLES}")
print("3D kinetic energy (meV): P, formula, primitive+-err, virial+-err")
for r in rows:
    print(f" {r[0]:4d} {1e3*r[1]:8.3f} {1e3*r[2]:8.3f} +- {1e3*r[3]:.3f}"
          f" {1e3*r[4]:8.3f} +- {1e3*r[5]:.3f}")
print("variance (meV^2): P, prim sampled, formula, virial sampled, formula")
for r in rows:
    print(f" {r[0]:4d} {1e6*r[6]:9.1f} {1e6*r[7]:9.1f}"
          f" {1e6*r[8]:7.1f} {1e6*r[9]:7.1f}")
print("paired difference primitive - virial (meV): P, mean +- err")
for r in rows:
    print(f" {r[0]:4d} {1e3*r[10]:7.3f} +- {1e3*r[11]:.3f}")
print(f"many-bead kinetic energy {1e3*K_INF:.3f} meV = "
      f"{K_INF*const.e/const.physical_constants['Hartree energy'][0]:.6f} Ha")
print(f"classical kinetic energy 3kT/2 = {1.5e3*KT:.3f} meV")
print(f"many-bead virial variance {1e6*V_INF:.1f} meV^2")
print(f"primitive variance slope, formula {1.5e6*KT**2:.1f} meV^2 per bead")
print(f"slope sampled from P=64 to 128: {1e6*sampled_slope:.1f} meV^2 per bead")
print(f"first P with primitive noisier than virial: {crossover}")
print(f"first P with bead error below 1 percent: {one_percent}")
for P in (32, 64, 128):
    mean, vp, vc = site_formulas(P, KT)
    print(f"P={P}: bead error {100*(1-mean/K_INF):.3f} %, "
          f"variance ratio {vp/vc:.1f}")
mean, vp, vc = site_formulas(64, KT)
print(f"rings for 0.1 meV error, P=64: prim {vp/1e-8:.3e}, virial {vc/1e-8:.3e}")
mean, vp, vc = site_formulas(64, KB * HOT)
print(f"{HOT:.0f} K, P=64: K = {1e3*mean:.2f} meV, variance ratio {vp/vc:.1f}")
print(f"anharmonic well, P=3, one axis: primitive {1e3*anh_pr:.6f} meV, "
      f"virial {1e3*anh_cv:.6f} meV")
print(f"lattice constant {LATTICE:.2f} nm, jump length {jump:.4f} nm")
print(f"path quantum {path_quantum:.4f} eV, model barrier {barrier:.3f} eV")
print(f"path kinetic energy: harmonic {1e3*k_path_harm:.2f} meV, "
      f"sinusoidal {1e3*k_path:.2f} meV")
print(f"anharmonic shift {100*(k_path/k_path_harm-1):.1f} %")
print(f"basis and mesh shift {1e3*abs(k_path_fine-k_path):.1e} meV")
print(f"tunnelling bandwidth {1e3*bandwidth:.3f} meV")
print(f"population above the model barrier {above:.0e}")
print(f"host mass {HOST_MASS_U:.0f} u, recoil effect about {100*recoil:.2f} %")
print("finished without a failed check")
```

Printed output:

```
temperature 300 K, kT = 25.852 meV
vibrational quanta (eV): 0.11 0.16 0.16
u = quantum/kT: 4.255 6.189 6.189
force constants (eV/nm^2): 291.6 616.9 616.9
hbar^2/m_p = 4.1500e-05 eV nm^2
independent rings per bead number: 40000
3D kinetic energy (meV): P, formula, primitive+-err, virial+-err
    2   63.875   63.928 +- 0.058   63.753 +- 0.104
    4   88.819   88.757 +- 0.158   88.900 +- 0.121
    8  102.347  102.642 +- 0.326  102.225 +- 0.116
   16  106.935  107.633 +- 0.546  106.775 +- 0.111
   32  108.191  107.174 +- 0.837  108.279 +- 0.110
   64  108.513  109.714 +- 1.226  108.708 +- 0.110
  128  108.594  108.071 +- 1.760  108.509 +- 0.108
variance (meV^2): P, prim sampled, formula, virial sampled, formula
    2     134.0     131.6   430.1   426.7
    4     994.4    1014.1   586.7   594.0
    8    4261.3    4270.5   535.7   539.9
   16   11907.3   12006.5   490.9   493.2
   32   28035.0   27965.9   481.1   477.7
   64   60137.9   60024.7   482.3   473.5
  128  123901.4  124178.8   467.0   472.4
paired difference primitive - virial (meV): P, mean +- err
    2   0.175 +- 0.159
    4  -0.142 +- 0.272
    8   0.416 +- 0.418
   16   0.857 +- 0.611
   32  -1.105 +- 0.883
   64   1.005 +- 1.258
  128  -0.439 +- 1.782
many-bead kinetic energy 108.621 meV = 0.003992 Ha
classical kinetic energy 3kT/2 = 38.778 meV
many-bead virial variance 472.1 meV^2
primitive variance slope, formula 1002.5 meV^2 per bead
slope sampled from P=64 to 128: 996.3 meV^2 per bead
first P with primitive noisier than virial: 4
first P with bead error below 1 percent: 21
P=32: bead error 0.396 %, variance ratio 58.5
P=64: bead error 0.099 %, variance ratio 126.8
P=128: bead error 0.025 %, variance ratio 262.8
rings for 0.1 meV error, P=64: prim 6.002e+06, virial 4.735e+04
700 K, P=64: K = 130.20 meV, variance ratio 1625.6
anharmonic well, P=3, one axis: primitive 30.778848 meV, virial 30.778848 meV
lattice constant 0.33 nm, jump length 0.1167 nm
path quantum 0.1373 eV, model barrier 0.313 eV
path kinetic energy: harmonic 34.66 meV, sinusoidal 30.64 meV
anharmonic shift -11.6 %
basis and mesh shift 1.7e-14 meV
tunnelling bandwidth 0.129 meV
population above the model barrier 1e-05
host mass 181 u, recoil effect about 0.28 %
finished without a failed check
```
